# Equilibrium Period of Surface Stress Stripes on an Elastic Substrate: a numerical check

```python
"""Equilibrium period of surface stress stripes on an elastic half-space.

Result under test: the energy per area E(L) = [b - c ln(L/(pi a))]/L has its
minimum at L = pi a exp(1 + b/c), where E = -c/L.
L: full period (two boundaries); a: full width at half maximum of the
Lorentzian boundary force; b: energy of two boundaries per length;
c = F^2 g/pi with F the surface stress jump and g = (1-nu)/mu the
tangential surface compliance (displacement = g * force / wavenumber).
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

pi = np.pi


def surface_compliance(c11, c13, c33, c44, depth=20.0, cells=4000):
    """Minimize elastic energy minus work for a unit tangential force, k = 1.

    Displacements are u_x = U(z) exp(ix), u_z = i W(z) exp(ix).
    The minimum energy equals -g/2, which defines the returned g.
    """
    h = depth / cells
    strain = np.array([[0.5, 0, 0.5, 0],
                       [0, -1 / h, 0, 1 / h],
                       [-1 / h, -0.5, 1 / h, -0.5]])
    stiffness = np.array([[c11, c13, 0], [c13, c33, 0], [0, 0, c44]])
    block = h * strain.T @ stiffness @ strain
    dofs = 2 * np.arange(cells)[:, None] + np.arange(4)[None, :]
    rows = np.repeat(dofs, 4, axis=1).ravel()
    cols = np.tile(dofs, (1, 4)).ravel()
    size = 2 * (cells + 1)
    matrix = coo_matrix((np.tile(block.ravel(), cells), (rows, cols)),
                        shape=(size, size)).tocsc()
    matrix = matrix[:-2, :-2]          # displacement vanishes at the bottom
    load = np.zeros(size - 2)
    load[0] = 1.0
    y = spsolve(matrix, load)
    minimum = 0.5 * y @ (matrix @ y) - load @ y
    return -2 * minimum


def line_energy(positions, signs, cell, width):
    """Relaxation energy per area for F = g = 1, summed over harmonics."""
    n = np.arange(1, int(6 * cell / width) + 2)
    k = 2 * pi * n / cell
    force = np.zeros(len(k), dtype=complex)
    for x, s in zip(positions, signs):
        force += s * np.exp(-1j * k * x) / cell
    return -np.sum(np.abs(force)**2 * np.exp(-k * width) / k)


def real_space_energy(period, width, fraction, points=8192, images=300):
    """Same energy from Lorentzian forces laid out in real space."""
    x = np.arange(points) * period / points
    half = width / 2
    force = np.zeros(points)
    for j in range(-images, images + 1):
        for shift, sign in ((0.0, 1), (fraction * period, -1)):
            d = x - shift - j * period
            force += sign * half / (pi * (d**2 + half**2))
    harmonics = np.fft.rfft(force)[1:] / points
    k = 2 * pi * np.arange(1, len(harmonics) + 1) / period
    return -np.sum(np.abs(harmonics)**2 / k)


def stripe_period(b, c, a):
    return pi * a * np.exp(1 + b / c)


def numerical_period(energy, guess):
    fit = minimize_scalar(lambda s: energy(np.exp(s)) * guess,
                          bounds=(np.log(guess / 2), np.log(guess * 2)),
                          method="bounded", options={"xatol": 1e-10})
    return np.exp(fit.x)


# Elastic response of an isotropic half-space, three Poisson ratios
for nu in (0.0, 0.22, 0.4):
    lame = 2 * nu / (1 - 2 * nu)       # in units of the shear modulus
    g_num = surface_compliance(lame + 2, lame, lame + 2, 1.0)
    assert abs(g_num / (1 - nu) - 1) < 1e-3

# Stripe energy against real-space forces, several width fractions
for p in (0.15, 0.3, 0.5):
    for width in (0.01, 0.05):
        closed = -0.5 / pi * np.log(
            1 + np.sin(pi * p)**2 / np.sinh(pi * width)**2)
        assert abs(real_space_energy(1.0, width, p) / closed - 1) < 1e-3
        assert abs(line_energy([0, p], [1, -1], 1.0, width)
                   / closed - 1) < 1e-9
approx = -np.log(np.sin(pi * 0.3) / (pi * 0.01)) / pi
assert abs(real_space_energy(1.0, 0.01, 0.3) / approx - 1) < 2e-3

# Selected period, its finite-width shift, depth and shape of the minimum
c_unit = 1 / pi
for ratio in (1.5, 2.5, 3.5):
    def total(L):
        return ratio * c_unit / L + line_energy([0, L / 2], [1, -1], L, 1.0)
    L_formula = stripe_period(ratio * c_unit, c_unit, 1.0)
    L_num = numerical_period(total, L_formula)
    x2 = (pi / L_formula)**2
    assert abs(L_num / L_formula - 1) < 2 * x2
    assert abs((1 - L_num / L_formula) / x2 - 1) < 0.03
    assert abs(total(L_formula) * L_formula / (-c_unit) - 1) < x2
    for r in (0.5, 2.0, 4.0):
        shape = total(r * L_formula) / total(L_formula)
        assert abs(shape - (1 + np.log(r)) / r) < 5 * x2

# Equal spacing resists every displacement wave of the boundaries
count, delta = 12, 0.01
sites = np.arange(count)
signs = (-1.0)**sites
base = line_energy(sites, signs, count, 0.01)
for m in range(1, 6):
    q = 2 * pi * m / count
    moved = sites + delta * np.cos(q * sites)
    cost = line_energy(moved, signs, count, 0.01) - base
    assert abs(cost / (c_unit * delta**2 * q**2 / 8) - 1) < 0.01

# Worked example: one rough set of inputs for stress domains on Si(001);
# the period depends exponentially on the step energy
to_eV = 1e-18 / constants.e            # N/m to eV/nm^2, and GPa to eV/nm^3
kB = constants.k / constants.e         # eV/K
stress_SI, mu_GPa, nu = 1.0, 65.0, 0.22
a, beta0, kink, unit, T = 0.40, 0.050, 0.10, 0.77, 600.0
F = stress_SI * to_eV
g_iso = (1 - nu) / (mu_GPa * to_eV)
c = F**2 * g_iso / pi


def step_free_energy(temperature):
    kt = kB * temperature
    return beta0 - kt / unit * np.log(1 / np.tanh(kink / (2 * kt)))


kT = kB * T
beta = step_free_energy(T)
b = 2 * beta
L = stripe_period(b, c, a)


def example_energy(period):
    return b / period + c * pi * line_energy(
        [0, period / 2], [1, -1], period, a)


L_width = numerical_period(example_energy, L)
assert abs(L_width / L - 1) < 2 * (pi * a / L)**2

# Stiffness and entropic repulsion of steps that interact only by not
# crossing; elastic confinement and relaxation of bent steps are left out
weight = np.exp(-kink / kT)
mean_square = 2 * weight / (1 - weight)**2
stiffness = kT / (mean_square * unit)
spacing = max(4, int(round(L / 2 / unit)))
steps = 21
ring = steps * spacing
gap = np.abs(np.subtract.outer(np.arange(ring), np.arange(ring)))
gap = np.minimum(gap, ring - gap)
levels = np.linalg.eigvalsh(weight**gap)[::-1]
beta_matrix = beta0 - kT / unit * np.log(levels[0])
assert abs(beta_matrix / beta - 1) < 1e-8
extra = -kT / unit * np.sum(np.log(levels[:steps] / levels[0]))
extra /= ring * unit
law = pi**2 * kT**2 / (6 * stiffness * (spacing * unit)**3)
assert abs(extra / law - 1) < 0.02

repulsion = 8 * pi**2 * kT**2 / (6 * stiffness)
L_wander = numerical_period(
    lambda s: (b - c * np.log(s / (pi * a))) / s + repulsion / s**3, L)

# Cubic anisotropy, stripes normal to a [110] direction on (001)
C11, C12, C44 = 166.0, 64.0, 80.0
g_cubic = surface_compliance((C11 + C12 + 2 * C44) / 2, C12, C11, C44)
c_cubic = F**2 * g_cubic / to_eV / pi
L_cubic = stripe_period(b, c_cubic, a)

print("Rough inputs, Si(001) stress domains")
print(f"stress jump F = {stress_SI:.2f} N/m = {F:.3f} eV/nm^2")
print(f"shear modulus = {mu_GPa:.0f} GPa, Poisson ratio = {nu:.2f}")
print(f"boundary width a = {a:.2f} nm")
print(f"step energy at 0 K = {beta0:.3f} eV/nm")
print(f"kink energy = {kink:.2f} eV, kink unit length = {unit:.2f} nm")
print(f"temperature = {T:.0f} K, kT = {kT:.4f} eV")
print("Results")
print(f"elastic coefficient c = {c:.5f} eV/nm")
print(f"step free energy beta = {beta:.5f} eV/nm")
print(f"boundary coefficient b = {b:.5f} eV/nm")
print(f"ratio b/c = {b / c:.3f}")
print(f"period L* = {L:.1f} nm, stripe width = {L / 2:.1f} nm")
print(f"energy at L* = {-c / L * 1e3:.4f} meV/nm^2")
print(f"gain in area L*^2 = {c * L:.3f} eV = {c * L / kT:.1f} kT")
for r in (0.5, 2.0):
    value = (b - c * np.log(r * L / (pi * a))) / (r * L)
    print(f"E({r:.1f} L*)/E(L*) = {value / (-c / L):.3f}")
print("Neglected effects and sensitivities")
print(f"pi a/L* = {pi * a / L:.4f}")
print(f"period with finite boundary width = {L_width:.2f} nm")
for temp, value in ((0, beta0), (650, step_free_energy(650.0))):
    print(f"period with step free energy at {temp} K = "
          f"{stripe_period(2 * value, c, a):.1f} nm")
print(f"step stiffness = {stiffness:.3f} eV/nm")
print(f"period with non-crossing repulsion alone = {L_wander:.1f} nm")
print(f"cubic constants C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"compliance g: isotropic = {(1 - nu) / mu_GPa:.5f} 1/GPa, "
      f"cubic = {g_cubic:.5f} 1/GPa")
print(f"c with cubic elasticity = {c_cubic:.5f} eV/nm")
print(f"period with cubic elasticity = {L_cubic:.1f} nm")
for s in (0.9, 1.1):
    print(f"period with step free energy times {s:.1f} = "
          f"{stripe_period(s * b, c, a):.1f} nm")
for s in (0.9, 1.1):
    print(f"period with stress jump times {s:.1f} = "
          f"{stripe_period(b, s**2 * c, a):.1f} nm")
print("tests ok")
```

Printed output:

```
Rough inputs, Si(001) stress domains
stress jump F = 1.00 N/m = 6.242 eV/nm^2
shear modulus = 65 GPa, Poisson ratio = 0.22
boundary width a = 0.40 nm
step energy at 0 K = 0.050 eV/nm
kink energy = 0.10 eV, kink unit length = 0.77 nm
temperature = 600 K, kT = 0.0517 eV
Results
elastic coefficient c = 0.02384 eV/nm
step free energy beta = 0.03045 eV/nm
boundary coefficient b = 0.06090 eV/nm
ratio b/c = 2.554
period L* = 43.9 nm, stripe width = 22.0 nm
energy at L* = -0.5426 meV/nm^2
gain in area L*^2 = 1.048 eV = 20.3 kT
E(0.5 L*)/E(L*) = 0.614
E(2.0 L*)/E(L*) = 0.847
Neglected effects and sensitivities
pi a/L* = 0.0286
period with finite boundary width = 43.91 nm
period with step free energy at 0 K = 226.5 nm
period with step free energy at 650 K = 28.7 nm
step stiffness = 0.170 eV/nm
period with non-crossing repulsion alone = 44.5 nm
cubic constants C11, C12, C44 = 166, 64, 80 GPa
compliance g: isotropic = 0.01200 1/GPa, cubic = 0.01102 1/GPa
c with cubic elasticity = 0.02190 eV/nm
period with cubic elasticity = 55.1 nm
period with step free energy times 0.9 = 34.0 nm
period with step free energy times 1.1 = 56.7 nm
period with stress jump times 0.9 = 80.0 nm
period with stress jump times 1.1 = 28.2 nm
tests ok
```
